# Two-level Metropolis sampling: detailed balance and when it saves time: a program that tests the result

```python
"""Two-level Metropolis sampling of Psi^2 = D^2 J^2.
Claim: accepting with min(1,qD) and then, only on success, with min(1,qJ)
leaves Psi^2 stationary.  It beats the one-level rule min(1,qD*qJ) when
  cJ*(1 - r*PD) > (r-1)*(c0+cD) + u*(r*A2 - A1).
qD, qJ: ratios of D^2 and J^2 (new/old); cD, cJ: costs of the two factors;
c0: other cost per trial; u: cost per accepted move; PD: mean of min(1,qD);
A1, A2: acceptance of the one-level and two-level rule;
r: asymptotic variance of the two-level rule over that of the one-level rule.
Model: two same-spin electrons in a 1D harmonic trap, softened repulsion.
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(2024)
omega, soft, width = 2.0 / EV, 1.0 / ANG, 3.0 / ANG
spacing, n_side = 0.5 / ANG, 36


def log_d2(x):
    return 2 * np.log(np.abs(x[0] - x[1])) - omega * (x[0]**2 + x[1]**2)


def log_j2(x, strength):
    return -2 * strength * np.exp(-(x[0] - x[1])**2 / (2 * width**2))


def local_energy(x, strength):
    d = x[0] - x[1]
    u = -strength * np.exp(-d**2 / (2 * width**2))
    du = -d * u / width**2
    d2u = (d**2 / width**2 - 1) * u / width**2
    return (2 * omega + 1 / np.sqrt(d**2 + soft**2) - d2u - du**2
            + 2 * u / width**2 + omega * d * du)


def lattice(h, n):
    """Grids of the two electrons, offset by h/2 so that no point is a node."""
    g = h * (np.arange(n) - (n - 1) / 2)
    a, b = np.meshgrid(g - h / 4, g + h / 4, indexing="ij")
    return np.array([a.ravel(), b.ravel()])


def normalized(log_weight):
    w = np.exp(log_weight - log_weight.max())
    return w / w.sum()


def trial_energy(strength, x):
    return normalized(log_d2(x) + log_j2(x, strength)) @ local_energy(x, strength)


X = lattice(spacing, n_side)
best = minimize_scalar(lambda s: trial_energy(s, X), bounds=(0, 8),
                       method="bounded", options={"xatol": 1e-8})
A_J = best.x
LD, LJ = log_d2(X), log_j2(X, A_J)
PI = normalized(LD + LJ)
EL = local_energy(X, A_J)
energy = PI @ EL
sigma2 = PI @ (EL - energy)**2

# Local energy against finite differences of the wave function.


def psi(x1, x2):
    return ((x1 - x2) * np.exp(-omega * (x1**2 + x2**2) / 2)
            * np.exp(-A_J * np.exp(-(x1 - x2)**2 / (2 * width**2))))


for p, q in ((1.3, -2.1), (0.4, 3.9), (-5.0, 2.2)):
    e = 1e-3
    lap = (psi(p + e, q) + psi(p - e, q) + psi(p, q + e) + psi(p, q - e)
           - 4 * psi(p, q)) / e**2
    numeric = (-lap / (2 * psi(p, q)) + omega**2 * (p*p + q*q) / 2
               + 1 / np.sqrt((p - q)**2 + soft**2))
    assert abs(numeric - local_energy(np.array([p, q]), A_J)) < 1e-5

# Lattice sum against a finer and wider one; variational bound.
fine_energy = trial_energy(A_J, lattice(spacing / 2, 96))
assert abs(fine_energy - energy) * EV < 1e-3
step = 0.01
dist = step * np.arange(1, 4000)
ground = omega / 2 + eigh_tridiagonal(
    2 / step**2 + omega**2 * dist**2 / 4 + 1 / np.sqrt(dist**2 + soft**2),
    -np.ones(dist.size - 1) / step**2, select="i", select_range=(0, 0))[0][0]
no_jastrow = trial_energy(0.0, X)
assert ground < energy < no_jastrow

# Log ratios for all pairs of lattice points (row: old, column: new).
a = LD[None, :] - LD[:, None]
b = LJ[None, :] - LJ[:, None]
log_one = np.minimum(0, a + b)
log_two = np.minimum(0, a) + np.minimum(0, b)
loss = np.where(a * b < 0, np.minimum(abs(a), abs(b)), 0)
assert np.allclose(log_one - log_two, loss, atol=1e-10)
i1, i2 = np.divmod(np.arange(n_side**2), n_side)
gap1 = abs(i1[:, None] - i1[None, :])
gap2 = abs(i2[:, None] - i2[None, :])


def allowed(K):
    return (((gap2 == 0) & (gap1 > 0) & (gap1 <= K))
            | ((gap1 == 0) & (gap2 > 0) & (gap2 <= K)))


def chain(T, log_accept):
    P = T * np.exp(log_accept)
    np.fill_diagonal(P, 0)
    np.fill_diagonal(P, 1 - P.sum(axis=1))
    return P


def stationary(P):
    n = len(P)
    return np.linalg.solve((np.eye(n) - P + 1).T, np.ones(n))


def variances(P):
    """Asymptotic variances of local energy and of x1^2+x2^2."""
    F = np.column_stack([EL, X[0]**2 + X[1]**2])
    F = F - PI @ F
    Z = np.linalg.solve(np.eye(len(P)) - P + PI[None, :], F)
    return 2 * PI @ (F * Z) - PI @ F**2


def rates(K):
    """Means of min(1,qD), min(1,qJ), one-level, two-level acceptance."""
    total = np.zeros(4)
    for electron in (0, 1):
        for k in list(range(-K, 0)) + list(range(1, K + 1)):
            Y = X.copy()
            Y[electron] += k * spacing
            da, db = log_d2(Y) - LD, log_j2(Y, A_J) - LJ
            ma, mb = np.minimum(0, da), np.minimum(0, db)
            total += [PI @ np.exp(t) for t in
                      (ma, mb, np.minimum(0, da + db), ma + mb)]
    return total / (4 * K)


# Stationary densities found by linear algebra, not assumed.
K_ref = 8
T_ref = allowed(K_ref) / (4 * K_ref)
err_two = abs(stationary(chain(T_ref, log_two)) - PI).max()
assert err_two < 1e-10
guided = allowed(K_ref) * np.exp(LJ)[None, :]
guided = guided / guided.sum(axis=1, keepdims=True)
log_t = np.log(np.where(guided > 0, guided, 1))
log_guided = np.minimum(0, a + log_t.T - log_t) + np.minimum(0, b)
err_guided = abs(stationary(chain(guided, log_guided)) - PI).max()
assert err_guided < 1e-10
wrong = stationary(chain(T_ref, np.minimum(0, a) + np.minimum(0, a + b)))
assert abs(wrong - normalized(2 * LD + LJ)).max() < 1e-10
assert abs(wrong - PI).max() > 1e-4
wrong_energy = wrong @ EL

# Scan of the step length.
steps = (2, 4, 6, 8, 10, 12, 16)
R, V1, V2 = [], [], []
for K in steps:
    T = allowed(K) / (4 * K)
    P1, P2 = chain(T, log_one), chain(T, log_two)
    v1, v2, rate = variances(P1), variances(P2), rates(K)
    assert abs(PI @ (1 - np.diag(P2)) - rate[3]) < 1e-4
    assert np.all(v2 >= v1 * (1 - 1e-9))
    if K == steps[0]:
        m_bound = loss[T > 0].max()
        bound_left = (v2[0] + sigma2) / (v1[0] + sigma2)
        assert bound_left <= np.exp(m_bound)
    R.append(rate)
    V1.append(v1)
    V2.append(v2)
R, V1, V2 = map(np.array, (R, V1, V2))
ref = steps.index(K_ref)
PD, PJ, A1, A2 = R[ref]
r = V2[ref, 0] / V1[ref, 0]

# Break-even cost: root of the difference in computer time against formula.


def break_even(c0, u):
    return ((r - 1) * (c0 + 1) + u * (r * A2 - A1)) / (1 - r * PD)


def time_difference(cj, c0, u):
    return (V2[ref, 0] * (c0 + 1 + PD * cj + u * A2)
            - V1[ref, 0] * (c0 + 1 + cj + u * A1))


root = brentq(time_difference, 0, 1e5, args=(5.0, 1.0))
assert abs(root / break_even(5.0, 1.0) - 1) < 1e-8

# Real Monte Carlo runs; the second factor is evaluated only for survivors.


def simulate(order, walkers, length):
    factor = {"D": log_d2, "J": lambda y: log_j2(y, A_J)}
    x = X[:, rng.choice(PI.size, walkers, p=PI)]
    total, late, moved = np.zeros(walkers), 0, 0
    every = np.arange(walkers)
    for _ in range(length):
        y = x.copy()
        k = rng.integers(1, K_ref + 1, walkers) * rng.choice([-1, 1], walkers)
        y[rng.integers(0, 2, walkers), every] += k * spacing
        draw = np.log(rng.random(walkers))
        if order == "one":
            late += walkers
            ok = np.flatnonzero(draw < log_d2(y) + log_j2(y, A_J)
                                - log_d2(x) - log_j2(x, A_J))
        else:
            first, second = factor[order[0]], factor[order[1]]
            live = np.flatnonzero(draw < first(y) - first(x))
            late += live.size
            ok = live[np.log(rng.random(live.size))
                      < second(y[:, live]) - second(x[:, live])]
        x[:, ok] = y[:, ok]
        moved += ok.size
        total += local_energy(x, A_J)
    mean = total / length
    trials = walkers * length
    return mean.mean(), mean.var(ddof=1) * length, late / trials, moved / trials


W, L = 10000, 800
e1, s1, f1, m1 = simulate("one", W, L)
e2, s2, f2, m2 = simulate("DJ", W, L)
e3, s3, f3, m3 = simulate("JD", W, L // 4)
assert abs(e1 - energy) < 5 * np.sqrt(V1[ref, 0] / (W * L))
assert abs(e2 - energy) < 5 * np.sqrt(V2[ref, 0] / (W * L))
assert abs(e3 - energy) < 5 * np.sqrt(V2[ref, 0] / (W * L / 4))
# Sampling error of a variance from W walkers is about sqrt(2/W) = 1.4 %.
assert abs(s1 / V1[ref, 0] - 1) < 0.08 and abs(s2 / V2[ref, 0] - 1) < 0.08
assert max(abs(f2 - PD), abs(f3 - PJ), abs(m1 - A1), abs(m2 - A2),
           abs(m3 - A2)) < 5e-3
cj_test = 4.0
gain_formula = (1 + cj_test) / (r * (1 + PD * cj_test))
gain_counted = (1 + f1 * cj_test) * s1 / ((1 + f2 * cj_test) * s2)
assert abs(gain_counted / gain_formula - 1) < 0.08

# Each rule with the best of the scanned step lengths (c0 = u = 0, D first).


def tuned_gain(cj):
    return (1 + cj) * V1[:, 0].min() / ((1 + R[:, 0] * cj) * V2[:, 0]).min()


# One explicit move of electron 1.
old = np.array([-1.0, 1.0]) / ANG
new = np.array([-2.5, 1.0]) / ANG
qd = np.exp(log_d2(new) - log_d2(old))
qj = np.exp(log_j2(new, A_J) - log_j2(old, A_J))
forward = min(1, qd) * min(1, qj)
backward = min(1, 1 / qd) * min(1, 1 / qj)
density_ratio = (psi(*new) / psi(*old))**2
assert abs(forward - density_ratio * backward) < 1e-12

print(f"trap quantum {omega*EV:.1f} eV, softening {soft*ANG:.1f} A, "
      f"Jastrow range {width*ANG:.1f} A")
print(f"lattice spacing {spacing*ANG:.2f} A, states {PI.size}")
print(f"optimized Jastrow strength A = {A_J:.4f} (no unit)")
print(f"energy without Jastrow {no_jastrow*EV:.4f} eV")
print(f"trial energy {energy*EV:.4f} eV; finer lattice {fine_energy*EV:.4f} eV")
print(f"numerical ground-state energy of model {ground*EV:.4f} eV")
print(f"standard deviation of local energy {np.sqrt(sigma2)*EV:.4f} eV")
print("move of electron 1: x1 %.1f -> %.1f A, x2 = %.1f A"
      % (old[0]*ANG, new[0]*ANG, old[1]*ANG))
print(f"  qD {qd:.4f}, qJ {qj:.4f}, product {qd*qj:.4f}")
print(f"  one-level acceptance {min(1, qd*qj):.4f}, two-level {forward:.4f}")
print(f"  reverse move, two-level acceptance {backward:.4f}")
print(f"largest stationarity error: symmetric {err_two:.1e}, "
      f"guided {err_guided:.1e}")
print(f"energy from wrong rule (full ratio at level 2) {wrong_energy*EV:.4f} eV")
print("scan: max step (A), PD, PJ, A1, A2, v1 (eV^2), v2 (eV^2), "
      "r energy, r size")
for K, q, v1, v2 in zip(steps, R, V1, V2):
    print(f"  {K*spacing*ANG:.1f} {q[0]:.4f} {q[1]:.4f} {q[2]:.4f} {q[3]:.4f}"
          f" {v1[0]*EV**2:.5f} {v2[0]*EV**2:.5f}"
          f" {v2[0]/v1[0]:.4f} {v2[1]/v1[1]:.4f}")
print(f"bound at max step {steps[0]*spacing*ANG:.1f} A: m = {m_bound:.4f}, "
      f"(v2+s^2)/(v1+s^2) = {bound_left:.4f} <= {np.exp(m_bound):.4f}")
print(f"reference max step {K_ref*spacing*ANG:.1f} A: r = {r:.4f}, "
      f"A1/A2 = {A1/A2:.4f}")
print(f"  r*PD = {r*PD:.4f}, r*PJ = {r*PJ:.4f}")
print(f"  break-even cJ/cD, c0=0, u=0: {break_even(0, 0):.4f}")
print(f"  break-even cJ/cD, c0=5cD, u=cD: {break_even(5, 1):.4f}")
print(f"  D first is the cheaper order if cJ/cD > {(1-PJ)/(1-PD):.4f}")
print(f"Monte Carlo: {W} walkers, {L} steps each (J first: {L//4})")
print(f"  energies: one-level {e1*EV:.4f}, D first {e2*EV:.4f}, "
      f"J first {e3*EV:.4f} eV")
print(f"  variances: one-level {s1*EV**2:.5f}, D first {s2*EV**2:.5f} eV^2")
print(f"  second-factor evaluations per trial: D first {f2:.4f}, "
      f"J first {f3:.4f}")
print(f"  acceptance: one-level {m1:.4f}, D first {m2:.4f}, J first {m3:.4f}")
print(f"  gain at cJ/cD = {cj_test:.0f}: formula {gain_formula:.4f}, "
      f"counted {gain_counted:.4f}")
i_one, i_two = V1[:, 0].argmin(), V2[:, 0].argmin()
print(f"scanned step of least variance: one-level {steps[i_one]*spacing*ANG:.1f} A, "
      f"two-level {steps[i_two]*spacing*ANG:.1f} A")
print("gain with both steps tuned within the scan (c0=u=0, D first):")
for cj in (0.25, 1.0, 4.0, 16.0):
    i_cost = ((1 + R[:, 0] * cj) * V2[:, 0]).argmin()
    print(f"  cJ/cD = {cj:.2f}: gain {tuned_gain(cj):.4f}, "
          f"two-level max step {steps[i_cost]*spacing*ANG:.1f} A")
limit = V1[:, 0].min() / (R[:, 0] * V2[:, 0]).min()
print(f"  limit of very costly J: gain {limit:.4f}")
print("tests ok")
```

Running it gives:

```
trap quantum 2.0 eV, softening 1.0 A, Jastrow range 3.0 A
lattice spacing 0.50 A, states 1296
optimized Jastrow strength A = 1.7238 (no unit)
energy without Jastrow 9.0672 eV
trial energy 8.3422 eV; finer lattice 8.3422 eV
numerical ground-state energy of model 8.3245 eV
standard deviation of local energy 0.4828 eV
move of electron 1: x1 -1.0 -> -2.5 A, x2 = 1.0 A
  qD 0.7720, qJ 2.7593, product 2.1302
  one-level acceptance 1.0000, two-level 0.7720
  reverse move, two-level acceptance 0.3624
largest stationarity error: symmetric 4.2e-13, guided 5.3e-13
energy from wrong rule (full ratio at level 2) 8.2834 eV
scan: max step (A), PD, PJ, A1, A2, v1 (eV^2), v2 (eV^2), r energy, r size
  1.0 0.7369 0.8332 0.7432 0.5913 1.33638 1.59952 1.1969 1.4625
  2.0 0.6030 0.7642 0.5953 0.4257 0.76721 1.08929 1.4198 2.0071
  3.0 0.4960 0.7203 0.4770 0.3198 0.67855 1.14165 1.6825 2.6494
  4.0 0.4129 0.6952 0.3886 0.2527 0.74494 1.37251 1.8424 3.1371
  5.0 0.3505 0.6842 0.3251 0.2090 0.87530 1.68198 1.9216 3.3322
  6.0 0.3039 0.6841 0.2792 0.1787 1.03028 2.01654 1.9573 3.3628
  8.0 0.2379 0.7072 0.2168 0.1381 1.37228 2.69069 1.9608 3.2508
bound at max step 1.0 A: m = 0.6865, (v2+s^2)/(v1+s^2) = 1.1677 <= 1.9867
reference max step 4.0 A: r = 1.8424, A1/A2 = 1.5378
  r*PD = 0.7607, r*PJ = 1.2809
  break-even cJ/cD, c0=0, u=0: 3.5211
  break-even cJ/cD, c0=5cD, u=cD: 21.4483
  D first is the cheaper order if cJ/cD > 0.5191
Monte Carlo: 10000 walkers, 800 steps each (J first: 200)
  energies: one-level 8.3422, D first 8.3431, J first 8.3425 eV
  variances: one-level 0.74503, D first 1.34027 eV^2
  second-factor evaluations per trial: D first 0.4128, J first 0.6958
  acceptance: one-level 0.3886, D first 0.2527, J first 0.2528
  gain at cJ/cD = 4: formula 1.0235, counted 1.0484
scanned step of least variance: one-level 3.0 A, two-level 2.0 A
gain with both steps tuned within the scan (c0=u=0, D first):
  cJ/cD = 0.25: gain 0.6767, two-level max step 2.0 A
  cJ/cD = 1.00: gain 0.7946, two-level max step 3.0 A
  cJ/cD = 4.00: gain 0.9959, two-level max step 3.0 A
  cJ/cD = 16.00: gain 1.1307, two-level max step 3.0 A
  limit of very costly J: gain 1.1982
tests ok
```
